# Why Interface Charges Scatter Inversion Electrons Less at High Carrier Density: test program

```python
"""Scattering of Si(100) inversion electrons by charges at the Si/SiO2 interface.

Result under test: the screened matrix element for momentum transfer q is
    U(q) = C F / (q + C G Pi),   C = e^2 / (2 eps0 kappa),
where kappa is the mean relative permittivity of Si and SiO2, F is the average
of exp(-q z) over the subband, G is the electron-electron form factor with its
image term, and Pi is the static density response of the two-dimensional gas.
The envelope is sqrt(b^3/2) z exp(-b z/2).  Density changes the mobility by
three routes: screening (Pi), carrier energy, and layer thickness (b).
Internal units: eV, nm, s.  One subband, two valleys, Born approximation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar, brentq
from scipy.special import expit

HBAR = sc.hbar / sc.e                              # eV s
KB = sc.k / sc.e                                   # eV/K
E2_EPS0 = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0 in eV nm
M0 = sc.m_e * sc.e / sc.hbar**2 * 1e-18            # m0/hbar^2 in 1/(eV nm^2)
CM2 = 1e-14                                        # cm^-2 to nm^-2
MASS, MASS_Z = 0.19, 0.916
EPS_SI, EPS_OX = 11.7, 3.9
N_DEP, N_CHARGE = 5e11 * CM2, 1e11 * CM2
DEGENERACY = 4                                     # two spins, two valleys
M = MASS * M0
MZ = MASS_Z * M0
KAPPA = (EPS_SI + EPS_OX) / 2
C = E2_EPS0 / (2 * KAPPA)
DOS = DEGENERACY * M / (2 * np.pi)                 # 1/(eV nm^2)


def unit_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


T_NODES, T_WEIGHTS = unit_nodes(80)
A_NODES, A_WEIGHTS = unit_nodes(60)
E_NODES, E_WEIGHTS = unit_nodes(140)


def chemical_potential(n, temp):
    x = n / (DOS * KB * temp)
    return KB * temp * (x + np.log(-np.expm1(-x)))


def thickness_parameter(n):
    return (12 * MZ * E2_EPS0 / EPS_SI * (N_DEP + 11 * n / 32))**(1 / 3)


def response(n, temp):
    """Return the function Pi(q) for a gas of density n."""
    mu = chemical_potential(n, temp)

    def polar(q):
        q = np.asarray(q, dtype=float)
        energy = q[..., None]**2 * (1 - T_NODES**2) / (8 * M)
        return DOS * (expit((mu - energy) / (KB * temp)) @ T_WEIGHTS)
    return polar


def no_response(q):
    return np.zeros_like(q)


def full_response(q):
    return DOS * np.ones_like(q)


def form_factors(q, b):
    x = q / b
    f = (1 + x)**-3
    p = (8 + 9 * x + 3 * x**2) / (8 * (1 + x)**3)
    delta = (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
    return f, KAPPA / EPS_SI * (p + delta * f**2)


def matrix_element(q, polar, b):
    f, g = form_factors(q, b)
    return C * f / (q + C * g * polar(q))


def relaxation_rate(energy, polar, b):
    k = np.sqrt(2 * M * np.atleast_1d(energy))
    theta = np.pi * A_NODES
    q = 2 * k[:, None] * np.sin(theta / 2)
    integrand = matrix_element(q, polar, b)**2 * (1 - np.cos(theta))
    return N_CHARGE * M / HBAR * (integrand @ A_WEIGHTS)


def mobility(n, polar, b, temp):
    """Mobility in cm^2/(V s); n fixes only the carrier energies."""
    kt = KB * temp
    mu = chemical_potential(n, temp)
    low, high = max(0.0, mu - 30 * kt), max(0.0, mu) + 30 * kt
    energy = low + (high - low) * E_NODES
    occ = expit((mu - energy) / kt)
    weight = E_WEIGHTS * energy * occ * (1 - occ)
    tau = np.sum(weight / relaxation_rate(energy, polar, b)) / weight.sum()
    return tau / (M * HBAR**2) * CM2


def self_consistent_mobility(n, temp):
    return mobility(n, response(n, temp), thickness_parameter(n), temp)


# Test: subband energy minimized numerically with a computed Hartree potential.
n_test, temp_test = 3e12 * CM2, 300.0


def energy_per_electron(b):
    z = np.linspace(0, 40 / b, 6001)
    psi = np.sqrt(b**3 / 2) * z * np.exp(-b * z / 2)
    below = cumulative_trapezoid(psi**2, z, initial=0)
    field = E2_EPS0 / EPS_SI * n_test * (below[-1] - below)
    hartree = cumulative_trapezoid(field, z, initial=0)
    potential = E2_EPS0 / EPS_SI * N_DEP * z + hartree / 2
    slope = np.gradient(psi, z, edge_order=2)
    return trapezoid(slope**2 / (2 * MZ) + potential * psi**2, z)


best = minimize_scalar(energy_per_electron, bounds=(0.3, 5), method="bounded",
                       options={"xatol": 1e-7})
b_test = thickness_parameter(n_test)
assert abs(best.x / b_test - 1) < 1e-3

# Test: Poisson equation with interface charge and induced charge on a grid.
polar_test = response(n_test, temp_test)


def poisson_matrix_element(q):
    h = 0.03
    z = h * np.arange(-667, 668)
    eps_right = np.where(z + h / 2 > 0, EPS_SI, EPS_OX)
    eps_left = np.where(z - h / 2 > 0, EPS_SI, EPS_OX)
    diagonal = (eps_right + eps_left) * (1 / h**2 + q**2 / 2)
    operator = (np.diag(diagonal) - np.diag(eps_right[:-1] / h**2, 1)
                - np.diag(eps_left[1:] / h**2, -1))
    zp = np.maximum(z, 0)
    density = b_test**3 / 2 * zp**2 * np.exp(-b_test * zp)
    operator += E2_EPS0 * float(polar_test(q)) * h * np.outer(density, density)
    source = np.zeros(z.size)
    source[667] = E2_EPS0 / h
    return h * density @ np.linalg.solve(operator, source)


q_show = 0.5
u_grid = poisson_matrix_element(q_show)
u_formula = float(matrix_element(q_show, polar_test, b_test))
assert abs(u_grid / u_formula - 1) < 2e-3          # grid error of order h^2
u_second = float(matrix_element(1.2, polar_test, b_test))
assert abs(poisson_matrix_element(1.2) / u_second - 1) < 2e-3

# Test: density response as a sum over pairs of momentum states.
mu_test = chemical_potential(n_test, temp_test)
kt_test = KB * temp_test
step = 0.02
axis = step * (np.arange(-150, 150) + 0.5)
kx, ky = np.meshgrid(axis, axis, indexing="ij")
for q in (0.2, 0.6, 1.4):
    e_plus = ((kx + q / 2)**2 + ky**2) / (2 * M)
    e_minus = ((kx - q / 2)**2 + ky**2) / (2 * M)
    change = (expit((mu_test - e_minus) / kt_test)
              - expit((mu_test - e_plus) / kt_test))
    pair_sum = np.sum(change / (e_plus - e_minus)) * step**2
    pair_sum *= DEGENERACY / (4 * np.pi**2)
    assert abs(pair_sum / float(polar_test(q)) - 1) < 1e-5


# Test: long-wave response is dn/dmu, with the density counted in k space.
def counted_density(mu):
    return (DEGENERACY / (4 * np.pi**2) * step**2
            * np.sum(expit((mu - (kx**2 + ky**2) / (2 * M)) / kt_test)))


assert abs(counted_density(mu_test) / n_test - 1) < 1e-5
dmu = 1e-4
compressibility = (counted_density(mu_test + dmu)
                   - counted_density(mu_test - dmu)) / (2 * dmu)
saturation = DOS * (1 - np.exp(-n_test / (DOS * kt_test)))
assert abs(compressibility / saturation - 1) < 1e-4
assert abs(float(polar_test(0.0)) / saturation - 1) < 1e-10

# Test: relaxation rate as a golden-rule sum over final momentum states.
k_state = 0.5
e_state = k_state**2 / (2 * M)
rate_formula = relaxation_rate(e_state, polar_test, b_test)[0]
fine = 0.005 * k_state
line = fine * (np.arange(-240, 240) + 0.5)
fx, fy = np.meshgrid(line, line, indexing="ij")
e_final = (fx**2 + fy**2) / (2 * M)
sigma = 0.02 * e_state
shell = np.abs(e_final - e_state) < 6 * sigma
fx, fy, e_final = fx[shell], fy[shell], e_final[shell]
delta_function = (np.exp(-(e_final - e_state)**2 / (2 * sigma**2))
                  / (sigma * np.sqrt(2 * np.pi)))
transfer = np.hypot(fx - k_state, fy)
loss = 1 - fx / np.hypot(fx, fy)
rate_sum = (2 * np.pi / HBAR * N_CHARGE * fine**2 / (4 * np.pi**2)
            * np.sum(matrix_element(transfer, polar_test, b_test)**2
                     * loss * delta_function))
assert abs(rate_sum / rate_formula - 1) < 4e-3     # finite energy broadening

# Test: solve the angular Boltzmann equation instead of assuming its solution.
angles = 2 * np.pi * np.arange(240) / 240
q_pair = 2 * k_state * np.abs(np.sin((angles[:, None] - angles) / 2))
gain = (N_CHARGE * M / (2 * np.pi * HBAR) * 2 * np.pi / 240
        * matrix_element(q_pair, polar_test, b_test)**2)
collision = np.diag(gain.sum(axis=1)) - gain
drive = np.cos(angles)
answer = np.linalg.lstsq(collision / rate_formula, drive, rcond=1e-10)[0]
assert np.max(np.abs(answer - drive)) < 1e-3

# Test: mobility from a two-dimensional sum of velocity squared times tau.
k_table = np.linspace(0.002, 4.3, 1500)
tau_table = 1 / relaxation_rate(k_table**2 / (2 * M), polar_test, b_test)
k_abs = np.hypot(kx, ky)
occ_grid = expit((mu_test - k_abs**2 / (2 * M)) / kt_test)
velocity = kx / (M * HBAR)
current = np.sum(velocity**2 * np.interp(k_abs, k_table, tau_table)
                 * occ_grid * (1 - occ_grid) / kt_test) * step**2
mobility_sum = DEGENERACY / (4 * np.pi**2) * current / n_test * CM2
assert abs(mobility_sum / self_consistent_mobility(n_test, 300.0) - 1) < 1e-3

# Test: analytic limits for bare charges and a layer of zero thickness.
for n, temp, mean_energy in ((1e8 * CM2, 300.0, 2 * KB * 300.0),
                             (1e13 * CM2, 1.0, 1e13 * CM2 / DOS)):
    tau_limit = 4 * HBAR * mean_energy / (N_CHARGE * C**2)
    limit = tau_limit / (M * HBAR**2) * CM2
    assert abs(mobility(n, no_response, 1e7, temp) / limit - 1) < 1e-3

# Worked example.
print(f"masses: in plane {MASS} m0, normal {MASS_Z} m0")
print(f"relative permittivity: Si {EPS_SI}, SiO2 {EPS_OX}, mean {KAPPA:.2f}")
print(f"depletion charge density = {N_DEP / CM2:.1e} cm^-2")
print(f"interface charge density = {N_CHARGE / CM2:.1e} cm^-2")
print(f"kT at 300 K = {1e3 * kt_test:.2f} meV")
print(f"C = {C:.4f} eV nm")
print(f"density of states D = {DOS:.4f} eV^-1 nm^-2")
print(f"crossover density D kT at 300 K = {DOS * kt_test / CM2:.3e} cm^-2")
print(f"saturated screening wave vector C D = {C * DOS:.4f} nm^-1")
print(f"wave vector at energy kT, 300 K = {np.sqrt(2*M*kt_test):.4f} nm^-1")
print(f"U at n=3e12 cm^-2, q={q_show} nm^-1: formula {u_formula:.5f}, "
      f"Poisson grid {u_grid:.5f} eV nm^2")

densities = np.array([1e11, 3e11, 1e12, 3e12, 1e13])
print("300 K: n(cm^-2), b(nm^-1), mean z(nm), Pi(0)/D, C Pi(0)(nm^-1)")
for value in densities:
    n = value * CM2
    b = thickness_parameter(n)
    p0 = float(response(n, 300.0)(0.0))
    print(f"  {value:.0e}  {b:.4f}  {3 / b:.3f}  {p0 / DOS:.4f}  {C * p0:.4f}")
print(f"300 K, q={q_show} nm^-1: n(cm^-2), F, G, Pi/D, 1+CG Pi/q, U(eV nm^2)")
for value in densities:
    n = value * CM2
    b = thickness_parameter(n)
    polar = response(n, 300.0)
    f, g = form_factors(q_show, b)
    p = float(polar(q_show))
    u = float(matrix_element(q_show, polar, b))
    print(f"  {value:.0e}  {f:.4f}  {g:.4f}  {p / DOS:.4f}  "
          f"{1 + C * g * p / q_show:.4f}  {u:.4f}")
print("300 K mobility (cm^2/Vs): n(cm^-2), screened, bare, ratio, "
      "dln(screened)/dln(n)")
gains = []
for value in densities:
    n = value * CM2
    screened = self_consistent_mobility(n, 300.0)
    bare = mobility(n, no_response, thickness_parameter(n), 300.0)
    exponent = np.log(self_consistent_mobility(1.05 * n, 300.0)
                      / self_consistent_mobility(n / 1.05, 300.0))
    exponent /= 2 * np.log(1.05)
    gains.append(screened / bare)
    print(f"  {value:.0e}  {screened:.1f}  {bare:.1f}  {gains[-1]:.3f}  "
          f"{exponent:.3f}")
assert np.all(np.diff(gains) > 0)

# Density at which each of the three ingredients is evaluated: low or high.
pair = (1e12 * CM2, 1e13 * CM2)


def difference(q):
    low, high = (float(matrix_element(q, response(n, 300.0),
                                      thickness_parameter(n))) for n in pair)
    return low - high


q_cross = brentq(difference, 0.02, 4.0)
assert difference(0.5 * q_cross) > 0 > difference(1.5 * q_cross)
print(f"U equal at n=1e12 and 1e13 cm^-2 for q = {q_cross:.4f} nm^-1")

print("300 K mobility, L=1e12 and H=1e13 cm^-2 in screening,energy,thickness")
mixed = {}
for s in (0, 1):
    for e in (0, 1):
        for t in (0, 1):
            mixed[s, e, t] = mobility(pair[e], response(pair[s], 300.0),
                                      thickness_parameter(pair[t]), 300.0)
            label = "".join("LH"[i] for i in (s, e, t))
            print(f"  {label}: {mixed[s, e, t]:.1f} cm^2/Vs")
print(f"total mobility ratio H/L = {mixed[1, 1, 1] / mixed[0, 0, 0]:.3f}")
assert mixed[1, 1, 1] > mixed[0, 0, 0]
for index, name in enumerate(("screening", "energy", "thickness")):
    only = tuple(int(i == index) for i in range(3))
    without = tuple(int(i != index) for i in range(3))
    first = mixed[only] / mixed[0, 0, 0]
    last = mixed[1, 1, 1] / mixed[without]
    print(f"  {name} factor: changed first {first:.3f}, last {last:.3f}")
    if name == "thickness":
        assert first < 1 and last < 1
    else:
        assert first > 1 and last > 1

print("1 K: n(cm^-2), kF(nm^-1), Pi(kF)/D, mobility, mobility with Pi=D "
      "(cm^2/Vs)")
cold = []
for n in pair:
    k_fermi = np.sqrt(4 * np.pi * n / DEGENERACY)
    p = float(response(n, 1.0)(k_fermi)) / DOS
    actual = self_consistent_mobility(n, 1.0)
    fixed = mobility(n, full_response, thickness_parameter(n), 1.0)
    assert abs(p - 1) < 1e-6
    assert abs(actual / fixed - 1) < 0.03          # thermal rounding near 2 kF
    cold.append((actual, fixed))
    print(f"  {n / CM2:.0e}  {k_fermi:.4f}  {p:.6f}  {actual:.1f}  {fixed:.1f}")
assert cold[1][0] > cold[0][0] and cold[1][1] > cold[0][1]
print(f"1 K mobility ratio H/L: actual {cold[1][0] / cold[0][0]:.3f}, "
      f"with Pi=D {cold[1][1] / cold[0][1]:.3f}")
print("PASS")
```

Output:

```
masses: in plane 0.19 m0, normal 0.916 m0
relative permittivity: Si 11.7, SiO2 3.9, mean 7.80
depletion charge density = 5.0e+11 cm^-2
interface charge density = 1.0e+11 cm^-2
kT at 300 K = 25.85 meV
C = 1.1599 eV nm
density of states D = 1.5874 eV^-1 nm^-2
crossover density D kT at 300 K = 4.104e+12 cm^-2
saturated screening wave vector C D = 1.8413 nm^-1
wave vector at energy kT, 300 K = 0.3591 nm^-1
U at n=3e12 cm^-2, q=0.5 nm^-1: formula 0.56395, Poisson grid 0.56393 eV nm^2
300 K: n(cm^-2), b(nm^-1), mean z(nm), Pi(0)/D, C Pi(0)(nm^-1)
  1e+11  1.0603  2.829  0.0241  0.0443
  3e+11  1.1040  2.717  0.0705  0.1298
  1e+12  1.2347  2.430  0.2163  0.3982
  3e+12  1.5061  1.992  0.5186  0.9549
  1e+13  2.0634  1.454  0.9126  1.6803
300 K, q=0.5 nm^-1: n(cm^-2), F, G, Pi/D, 1+CG Pi/q, U(eV nm^2)
  1e+11  0.3138  0.3705  0.0177  1.0242  0.7108
  3e+11  0.3261  0.3803  0.0525  1.0735  0.7046
  1e+12  0.3606  0.4080  0.1675  1.2516  0.6684
  3e+12  0.4232  0.4588  0.4384  1.7407  0.5639
  1e+13  0.5215  0.5408  0.8823  2.7571  0.4388
300 K mobility (cm^2/Vs): n(cm^-2), screened, bare, ratio, dln(screened)/dln(n)
  1e+11  12404.6  7993.1  1.552  0.218
  3e+11  16406.4  7788.3  2.107  0.284
  1e+12  23334.7  7333.4  3.182  0.290
  3e+12  32107.8  7005.7  4.583  0.311
  1e+13  52033.4  8640.4  6.022  0.517
U equal at n=1e12 and 1e13 cm^-2 for q = 0.7913 nm^-1
300 K mobility, L=1e12 and H=1e13 cm^-2 in screening,energy,thickness
  LLL: 23334.7 cm^2/Vs
  LLH: 10940.3 cm^2/Vs
  LHL: 46120.2 cm^2/Vs
  LHH: 20694.7 cm^2/Vs
  HLL: 66462.1 cm^2/Vs
  HLH: 31255.2 cm^2/Vs
  HHL: 123496.0 cm^2/Vs
  HHH: 52033.4 cm^2/Vs
total mobility ratio H/L = 2.230
  screening factor: changed first 2.848, last 2.514
  energy factor: changed first 1.976, last 1.665
  thickness factor: changed first 0.469, last 0.421
1 K: n(cm^-2), kF(nm^-1), Pi(kF)/D, mobility, mobility with Pi=D (cm^2/Vs)
  1e+12  0.1772  1.000000  10993.5  11197.3
  1e+13  0.5605  1.000000  41072.0  41094.5
1 K mobility ratio H/L: actual 3.736, with Pi=D 3.670
PASS
```
